# Eliminating the phonons from the continuum polaron

**Student:** I have one electron and a whole crystal of oscillators. How can the oscillators disappear without an approximation to the electron's motion?

**Lecturer:** They enter quadratically and couple linearly, so their integrals are Gaussian for any electron path. Here are the premises. One electron of band mass $m$ moves in a parabolic band and couples to dispersionless longitudinal optical phonons of frequency $\omega$. Set $\hbar=m=\omega=1$: energies are in $\hbar\omega$, lengths in $\sqrt{\hbar/m\omega}$, imaginary times in $1/\omega$, and $\beta=\hbar\omega/k_BT$. In a periodic box of volume $\Omega$,

$$H=\frac{p^2}{2}+\sum_{\mathbf k}\left(a_{\mathbf k}^\dagger a_{\mathbf k}+\tfrac12\right)+\sum_{\mathbf k}V_k\left(a_{\mathbf k}e^{i\mathbf k\cdot\mathbf x}+a_{\mathbf k}^\dagger e^{-i\mathbf k\cdot\mathbf x}\right),\qquad V_k^2=\frac{2\sqrt2\,\pi\alpha}{\Omega k^2}.$$

The phases of the $a_{\mathbf k}$ are chosen so that $V_k>0$. The sums run over $0<|\mathbf k|<K$, so the number of modes is finite. The limits $\Omega\to\infty$ and then $K\to\infty$ are taken in the action at the end; this defines the continuum model.

## Real oscillators

**Student:** Your coupling contains complex exponentials. I would want real coordinates before I integrate anything.

**Lecturer:** Pair $\mathbf k$ with $-\mathbf k$ and define

$$a_c=\frac{a_{\mathbf k}+a_{-\mathbf k}}{\sqrt2},\qquad a_s=\frac{i(a_{\mathbf k}-a_{-\mathbf k})}{\sqrt2}.$$

This transformation is unitary, so it preserves the commutators and the total phonon number. Moreover,

$$a_{\mathbf k}e^{i\mathbf k\cdot\mathbf x}+a_{-\mathbf k}e^{-i\mathbf k\cdot\mathbf x}=\sqrt2\,\left[a_c\cos(\mathbf k\cdot\mathbf x)+a_s\sin(\mathbf k\cdot\mathbf x)\right].$$

Add the Hermitian conjugate and use $Q=(a+a^\dagger)/\sqrt2$. With $j$ labelling the real modes,

$$H=\frac{p^2}{2}+\sum_j\left[\frac{P_j^2+Q_j^2}{2}+g_j(\mathbf x)Q_j\right],$$

where each pair has $g_c=2V_k\cos(\mathbf k\cdot\mathbf x)$ and $g_s=2V_k\sin(\mathbf k\cdot\mathbf x)$.

The interaction is diagonal in $\mathbf x$ and $Q_j$. The Trotter formula therefore turns $Z=\mathrm{Tr}\,e^{-\beta H}$ into an integral over paths that close after time $\beta$:

$$Z=\oint D\mathbf x\,e^{-\frac12\int_0^\beta\dot{\mathbf x}^2dt}\prod_j\oint DQ_j\,\exp\left\{-\int_0^\beta\left[\tfrac12\dot Q_j^2+\tfrac12Q_j^2+g_j(t)Q_j\right]dt\right\},$$

with $g_j(t)=g_j(\mathbf x(t))$.

## The Gaussian integral

**Student:** But $g_j(t)$ depends on the electron path, which you also integrate over.

**Lecturer:** Do the $Q_j$ integrals first, with the path held fixed. Then $g_j(t)$ is a given function. Drop the index and write $Q=\bar Q+\eta$, where $\bar Q$ is periodic and satisfies

$$-\ddot{\bar Q}+\bar Q=-g.$$

Integrate by parts; periodicity removes the boundary terms. The terms linear in $\eta$ combine to $\int\eta\,(-\ddot{\bar Q}+\bar Q+g)\,dt=0$. The terms without $\eta$ are

$$\tfrac12\int\bar Q(-\ddot{\bar Q}+\bar Q)\,dt+\int g\bar Q\,dt=\tfrac12\int g\bar Q\,dt.$$

The shift has unit Jacobian, so the $\eta$ integral gives the free-oscillator factor $1/[2\sinh(\beta/2)]$. The product of these factors is $Z_{\rm ph}$.

**Student:** You still owe me $\bar Q$.

**Lecturer:** Write $\bar Q(t)=-\int_0^\beta\Delta(t-s)g(s)\,ds$, where $\Delta$ is periodic and $-\ddot\Delta+\Delta=\delta$. For $|t|\le\beta$ the solution is

$$\Delta(t)=\frac{\cosh(\beta/2-|t|)}{2\sinh(\beta/2)}.$$

Away from $t=0$ it satisfies $\ddot\Delta=\Delta$. Its slope is $+\frac12$ just before zero and $-\frac12$ just after, which supplies the delta function. Also $\Delta(\beta)=\Delta(0)$. With $G=2\Delta$, each mode contributes

$$\exp\left[\frac14\int_0^\beta\!\!\int_0^\beta g(t)\,G(t-s)\,g(s)\,dt\,ds\right].$$

**Student:** Why is the exponent positive? I expected friction to suppress paths.

**Lecturer:** Test a constant $g$. Completing the square in the Hamiltonian lowers the oscillator energy by $g^2/2$, which multiplies the partition function by $e^{\beta g^2/2}$. The formula agrees, because $\int_0^\beta G(\tau)\,d\tau=2$.

## Summing the modes

**Lecturer:** For one pair, $\cos A\cos B+\sin A\sin B=\cos(A-B)$, so with $\mathbf r=\mathbf x(t)-\mathbf x(s)$ and $r=|\mathbf r|$

$$\sum_jg_j(t)g_j(s)=\sum_{\rm pairs}4V_k^2\cos(\mathbf k\cdot\mathbf r)=2\sum_{\mathbf k}V_k^2e^{i\mathbf k\cdot\mathbf r}.$$

As $\Omega\to\infty$, the sum becomes $\Omega\int d^3k/(2\pi)^3$. The angular integral gives $4\pi\sin(kr)/(kr)$, hence

$$\int_{k<K}\frac{d^3k}{(2\pi)^3}\frac{e^{i\mathbf k\cdot\mathbf r}}{k^2}=\frac{1}{2\pi^2}\int_0^K\frac{\sin kr}{kr}\,dk=\frac{\mathrm{Si}(Kr)}{2\pi^2r}\;\longrightarrow\;\frac1{4\pi r}\qquad(K\to\infty),$$

since $\mathrm{Si}(\infty)=\pi/2$. The exponent's prefactor is therefore

$$\frac14\cdot2\cdot2\sqrt2\,\pi\alpha\cdot\frac1{4\pi r}=\frac{\alpha}{2^{3/2}\,r}.$$

The result is

$$\boxed{\frac{Z}{Z_{\rm ph}}=\oint D\mathbf x\,e^{-S},\quad S=\frac12\int_0^\beta\dot{\mathbf x}^2dt-\frac{\alpha}{2^{3/2}}\int_0^\beta\!\!\int_0^\beta\frac{G(t-s)}{|\mathbf x(t)-\mathbf x(s)|}\,dt\,ds}$$

$$G(t-s)=\frac{\cosh(\beta/2-|t-s|)}{\sinh(\beta/2)}.$$

Both times cover the full interval, so each pair of times is counted twice.

**Student:** And the zero-temperature kernel?

**Lecturer:** With $\tau=|t-s|$, rewrite the kernel as

$$G=\frac{e^{-\tau}+e^{-(\beta-\tau)}}{1-e^{-\beta}}.$$

At fixed $\tau$, the limit $\beta\to\infty$ gives $G\to e^{-\tau}$.

## Is the singularity harmless?

**Student:** At $t=s$ you divide by zero. Why should I trust this action?

**Lecturer:** Average over free closed paths. In time $\tau$ the electron moves by $\mathbf r$, and it must return in time $\beta-\tau$. The density of $\mathbf r$ is thus proportional to $e^{-r^2/2\tau}e^{-r^2/2(\beta-\tau)}$, a Gaussian with variance $v=\tau(\beta-\tau)/\beta$ per component. Its mean inverse distance is

$$\left\langle\frac1r\right\rangle=\int_0^\infty\frac{4\pi r\,e^{-r^2/2v}}{(2\pi v)^{3/2}}\,dr=\sqrt{\frac{2}{\pi v}}.$$

Near $\tau=0$ this grows as $\tau^{-1/2}$, which is integrable, and the same holds near $\tau=\beta$. The mean double integral is finite.

**Student:** Does that average buy us anything else?

**Lecturer:** A bound. Let $S_I$ be the retarded part of $S$, including its minus sign. Jensen's inequality gives $\langle e^{-S_I}\rangle\ge e^{-\langle S_I\rangle}$. The averaged integrand is unchanged under $\tau\to\beta-\tau$, so the double integral equals $\beta$ times a single integral over one period:

$$-\langle S_I\rangle=\frac{\alpha\beta}{2\sqrt\pi}\int_0^\beta G(\tau)\sqrt{\frac{\beta}{\tau(\beta-\tau)}}\,d\tau.$$

Substitute $\tau=\frac\beta2(1-\cos\theta)$. Then $d\tau/\sqrt{\tau(\beta-\tau)}=d\theta$, and $\int_0^\pi\cosh(\frac\beta2\cos\theta)\,d\theta=\pi I_0(\beta/2)$, with $I_0$ the modified Bessel function. With $F=-k_BT\ln Z$, and $F_{\rm el}$ and $F_{\rm ph}$ the free energies of the uncoupled electron and phonons,

$$F-F_{\rm el}-F_{\rm ph}\le-\alpha\hbar\omega\,\Lambda(\beta),\qquad\Lambda(\beta)=\frac{\sqrt{\pi\beta}}2\,\frac{I_0(\beta/2)}{\sinh(\beta/2)}.$$

**Student:** Then I can test your prefactor. What happens as $T\to0$?

**Lecturer:** Use $I_0(z)\sim e^z/\sqrt{2\pi z}$ at large $z$. It gives $\Lambda\to1$, so the bound tends to $-\alpha\hbar\omega$. Second-order perturbation theory for an electron at rest gives, in units of $\hbar\omega$,

$$-\sum_{\mathbf k}\frac{V_k^2}{1+k^2/2}=-\frac{\sqrt2\,\alpha}{\pi}\int_0^\infty\frac{dk}{1+k^2/2}=-\alpha.$$

The two agree, and this second route uses no path integral.

## CdTe parameters at 77 K

**Student:** Now give me numbers. May I use the zero-temperature kernel at 77 K?

**Lecturer:** Let us compute. For zinc-blende CdTe, Rakita 2019 lists at 300 K a static dielectric constant $\varepsilon_s$ of 10.2, a high-frequency one $\varepsilon_\infty$ of 7.2, and a longitudinal optical wavenumber of 168 cm⁻¹. Our model assumes that these values hold unchanged at 77 K, and it assumes a band mass of 0.1 free-electron masses. In SI units the coupling is

$$\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\sqrt{\frac{m}{2\hbar\omega}}.$$

| Quantity in the model | Value |
|---|---|
| $\hbar\omega$ | 20.8 meV |
| $\beta=\hbar\omega/k_BT$ | 3.14 |
| $\alpha$ | 0.330 |
| $G$ at $\tau=\beta/2$ | 0.435 |
| $e^{-\tau}$ at $\tau=\beta/2$ | 0.208 |
| $\Lambda(\beta)$ | 1.17 |

At half the period the two kernels differ by the factor $2/(1-e^{-\beta})$, which exceeds 2. So keep the thermal kernel.

**Student:** And the energy?

**Lecturer:** The bound places the model's free energy at least 8.07 meV below that of the uncoupled electron and phonons. The zero-temperature expression $\alpha\hbar\omega$ would have given 6.88 meV.